# Why Ruthenium Oxidation Depends on the Oxygen Chemical Potential

## One additional oxygen atom

Consider one surface cell of a ruthenium film that already carries one adsorbed oxygen atom. It can take a second atom from the gas and become a cell of surface oxide, a single O–Ru–O sheet called a trilayer here. Let this change lower the energy by 0.70 eV, counted from half an O$_2$ molecule, so that breaking the O$_2$ bond is already paid for.

In O$_2$ at $10^{-6}$ Torr and 300 K, taking one oxygen atom out of the gas costs 0.54 eV of free energy. The gain exceeds the cost, and the oxide is favourable. At 600 K and the same pressure the cost is 1.14 eV, and the adsorbed layer is favourable instead. The energy gain is the same in both cases; the gas has changed.

Two points in this example matter later. The relevant gain belongs to the *additional* atom, not to the average atom in the oxide. And "favourable" is a statement about equilibrium, not about rate.

## What the gas charges for an atom

Let $\mu_{\mathrm{O_2}}$ be the chemical potential of an O$_2$ molecule, measured from its vibrational ground state, with rotational energy counted from zero. The oxygen chemical potential per atom is

$$\Delta\mu=\tfrac12\,\mu_{\mathrm{O_2}} .$$

Removing one atom, as half a molecule, changes the free energy of the gas by $-\Delta\mu$. Since $\Delta\mu$ is negative in dilute O$_2$, this is a positive cost.

For $N$ molecules of an ideal gas, the partition function is $Z_N=q^N/N!$, where $q$ belongs to one molecule, and the free energy is $F_N=-kT\ln Z_N$. Adding the last molecule changes it by

$$\mu_{\mathrm{O_2}}=F_N-F_{N-1}=-kT\ln\frac{Z_N}{Z_{N-1}}=-kT\ln\frac{q}{N}.$$

The gas law $N=pV/kT$ turns this into

$$\mu_{\mathrm{O_2}}=-kT\ln\!\left[\frac{kT}{p}\,\frac{q}{V}\right],\qquad
\frac qV=\frac{3}{\Lambda^3}\,\frac{kT}{2B}\,\frac{1}{1-e^{-w/kT}} .$$

Here $\Lambda=h/\sqrt{2\pi mkT}$ is the thermal wavelength, $B$ the rotational constant and $w$ the vibrational quantum. The factor 3 counts the electron-spin states, and the 2 is the symmetry number of two identical nuclei. The rotational factor is the classical limit, $kT\gg B$. Explicit sums over box, rotational and vibrational levels reproduce $\Delta\mu$ at 300 and 600 K to within 0.2 meV.

To see where the cost comes from, collect the powers of temperature. Translation gives $T^{3/2}$, rotation $T$, and the gas law another $T$, so that with a constant $C$

$$\mu_{\mathrm{O_2}}=-kT\left[\ln\frac{C\,T^{7/2}}{p}-\ln\!\left(1-e^{-w/kT}\right)\right].$$

The entropy per molecule is $s=-(\partial\mu_{\mathrm{O_2}}/\partial T)_p$. Differentiating the prefactor $T$ returns $\mu_{\mathrm{O_2}}/T$; differentiating the bracket gives the rest:

$$Ts=-\mu_{\mathrm{O_2}}+\tfrac72kT+\frac{w}{e^{w/kT}-1}.$$

The enthalpy $h=\mu_{\mathrm{O_2}}+Ts$ is therefore $\tfrac72kT+w/(e^{w/kT}-1)$, and

$$\Delta\mu=\tfrac12h-\tfrac12Ts .$$

At 300 K and $10^{-6}$ Torr this reads $0.045-0.583=-0.538$ eV. At 600 K it is $0.093-1.231$, or $-1.139$ eV before the parts are rounded. The enthalpy has the opposite sign and is small, so the cost is the entropy that the oxygen loses on leaving the gas. Heating at fixed pressure raises the cost, because $\partial\Delta\mu/\partial T=-s/2$ is negative.

At fixed temperature only $\ln p$ varies:

$$\Delta\mu(T,p)=\Delta\mu(T,p_0)+\tfrac12kT\ln\frac{p}{p_0}.$$

The factor $\tfrac12$ is there because one molecule supplies two atoms. At 300 K, a tenfold reduction of pressure lowers $\Delta\mu$ by only $\tfrac12(0.02585)\ln10=0.030$ eV.

## The phase criterion

Let phase $i$ hold $n_i$ oxygen atoms per surface cell and have energy $E_i$ per cell, relative to clean metal and $\tfrac12$O$_2$ per atom. Ruthenium in the oxide comes from the bulk metal, and that exchange is included in $E_i$. Zero-point energies are included too; thermal vibrations and configurational entropy of the solid are left out for now.

Forming the phase changes the solid by $E_i$ and the gas by $-n_i\Delta\mu$. At fixed temperature, with a gas large enough to keep its pressure, the quantity to minimise is

$$\Omega_i=E_i-n_i\Delta\mu .$$

An oxide has lower free energy than a phase $j$ with less oxygen when $E_{ox}-n_{ox}\Delta\mu<E_j-n_j\Delta\mu$. Moving terms gives $E_j-E_{ox}>-(n_{ox}-n_j)\Delta\mu$. Division by the positive number $n_{ox}-n_j$ keeps the inequality:

$$\boxed{\frac{E_j-E_{ox}}{n_{ox}-n_j}>-\Delta\mu}$$

This must hold against every competing phase with less oxygen, not just against clean metal.

The example uses rough, round energies. A full adsorbed layer has one atom per cell and gains $g_{ad}=2.2$ eV; one trilayer has two atoms and $E_{ox}=-2.90$ eV. Then:

- Clean metal gives way to the adsorbed layer at $\Delta\mu=-2.2$ eV.
- The trilayer beats clean metal above $-2.90/2=-1.45$ eV.
- The trilayer beats the adsorbed layer above $-(2.90-2.20)=-0.70$ eV.

Between $-1.45$ and $-0.70$ eV the average gain exceeds the cost, yet the adsorbed layer is the lower of the two. The first oxygen atom already gains 2.2 eV without any oxide, so going on to the trilayer adds only 0.70 eV for the second atom.

The corresponding threshold pressure follows from the pressure law:

$$p^*=p_0\exp\!\left[\frac{2\left(\Delta\mu^*-\Delta\mu(T,p_0)\right)}{kT}\right].$$

At 600 K, $\Delta\mu$ at 1 Torr is $-0.782$ eV, so $p^*=\exp[2(0.082)/0.0517]$ Torr, about 24 Torr. At 300 K the value at 1 Torr is $-0.359$ eV, and $p^*$ is about $4\times10^{-12}$ Torr.

A direct test lets 30 cells share a closed box with $10^6$ O$_2$ molecules at 600 K and compares the free energy of every mixture of clean, covered and oxidised cells, leaving out the entropy of arranging them. At half the threshold pressure all cells keep the adsorbed layer, although the average-gain rule would predict oxide. At twice the threshold all are oxidised. This sharp switch assumes that cells convert together, as in large islands. If each cell could switch independently, mixing entropy would blur it: about 40% of the cells would be oxidised at half the threshold and 60% at twice.

If the surface is large compared with the gas supply, oxidation also changes the pressure. Each converted cell removes one atom, so the total free energy changes by $E_{ox}-E_{ad}-\Delta\mu(p)$ per cell. Conversion stops when this vanishes, which is at $p=p^*$, provided that enough unconverted cells remain and that no oxide thicker than one trilayer forms. With mixing entropy again left out, a closed box started at $3p^*$ ends at $1.000\,p^*$.

## Film thickness: the first layer is the hard one

For a film of $L$ trilayers, take

$$E_L=-2Lg_b+c,$$

where $g_b=1.6$ eV is the bulk-oxide gain per oxygen atom and $c=0.3$ eV per cell is the net cost of the film's boundaries. Relative to the adsorbed layer,

$$\Omega_L-\Omega_{ad}=-2Lg_b+c+g_{ad}-(2L-1)\Delta\mu .$$

Set this to zero and write $2Lg_b=(2L-1)g_b+g_b$. Division by $2L-1$ gives

$$\Delta\mu_L^*=-g_b+\frac{c+g_{ad}-g_b}{2L-1}.$$

The numerator is $0.3+2.2-1.6=0.9$ eV. The threshold is thus $-0.70$ eV for one trilayer, $-1.30$ eV for two, and tends to $-1.60$ eV for a thick film. Thin oxide needs the higher potential because the boundary cost and the loss of the strongly bound adsorbed layer are shared among few additional atoms. If the numerator were negative, the order would reverse.

At 600 K and $10^{-6}$ Torr, $\Delta\mu=-1.139$ eV lies between the two-layer and one-layer thresholds: it is above $-1.30$ but below $-0.70$ eV. The first trilayer costs $-0.70+1.139=0.44$ eV per cell. Each further trilayer changes $\Omega$ by $-2(g_b+\Delta\mu)=-2(1.6-1.139)=-0.92$ eV. Two trilayers are therefore already more stable than the adsorbed layer. At the density of bulk RuO$_2$ they would be about 1 nm thick. The 0.3 nm per trilayer listed in the numerical output is too small for this surface cell, but it enters no energy or threshold.

This means that a surface can remain free of oxide while thick oxide would be stable. In uniform layer-by-layer growth the first layer is an uphill step. Islands that start more than one layer thick may avoid part of it, but their edges cost energy, and the model does not calculate that barrier.

Above $-1.60$ eV, the model sets no finite equilibrium thickness, since every added layer lowers $\Omega$. A finite thickness must then come from slow transport, limited supply or exhaustion of the metal. The one-trilayer threshold marks when the first layer becomes downhill; it does not mark a range in which a single trilayer is the most stable film.

At $10^{-6}$ Torr O$_2$, the first-layer threshold is crossed at 383 K and the bulk threshold at 822 K. On heating, the first layer becomes unfavourable long before thick oxide does. These temperatures omit the vibrations of the solid; three modes of 0.06 eV per oxygen atom, as considered below, raise them to about 390 K and 890 K.

## Hydrogen and water set a different potential

Oxygen can also arrive from water, leaving hydrogen behind. Equilibrium for this exchange requires that the free energy of H$_2$O equal that of H$_2$ plus one oxygen atom. If each molecular potential is measured from its own ground state, the energy difference must be added explicitly:

$$\Delta\mu=\Delta E_w+\mu_{\mathrm{H_2O}}-\mu_{\mathrm{H_2}},$$

where $\Delta E_w=-2.5$ eV is the rough energy of forming water from H$_2$ and $\tfrac12$O$_2$. Both molecular potentials contain $kT\ln p$, so $\Delta\mu$ varies as $kT\ln(p_{\mathrm{H_2O}}/p_{\mathrm{H_2}})$. There is no factor $\tfrac12$, because one water molecule carries one oxygen atom.

As a test, a 2:1 mixture of H$_2$ and O$_2$, initially at 1 atm, was allowed to form water at 3000 K and fixed volume, with no other species. At the minimum of its free energy, the O$_2$ expression and the water expression for $\Delta\mu$ agree within 0.2 meV.

For 0.03 Torr H$_2$ with $10^{-7}$ Torr H$_2$O, the result is $\Delta\mu=-2.99$ eV at 300 K and $-3.51$ eV at 600 K. Both lie below every oxide threshold, and below the $-2.2$ eV needed for the full adsorbed layer. Within this set of phases, clean metal is stable.

The water-to-hydrogen ratio needed for oxide shows how wide the margin is. At 300 K the actual ratio is $3.3\times10^{-6}$, or $10^{-5.5}$. Raising $\Delta\mu$ from $-2.99$ to $-0.70$ eV takes a further $2.29/(0.02585\ln10)=38.5$ powers of ten. The first trilayer would need a ratio of about $10^{33}$, and bulk oxide about $10^{18}$. At 300 K, thermal water vapour with measurable hydrogen does not reach either.

Now suppose that $10^{-6}$ Torr O$_2$ is present in the same hydrogen. The O$_2$ route gives $-0.54$ eV and the water route $-2.99$ eV. The two values differ because the gas has not reacted to equilibrium. The surface then has no single equilibrium potential, and its oxygen content depends on the relative rates of oxidation and reduction.

## Atomic oxygen

An oxygen atom in the gas already carries half the O$_2$ bond energy, taken here as 2.6 eV, so the surface does not have to pay for breaking the bond. Counting the five states of its lowest electronic level,

$$\Delta\mu_{\mathrm{atom}}=2.6\ \mathrm{eV}-kT\ln\!\left[\frac{5\,kT}{p\,\Lambda_{\mathrm O}^3}\right].$$

At $10^{-12}$ Torr and 300 K this is $+1.29$ eV. The "cost" of taking the atom is negative, and each oxide threshold above is exceeded. At such a potential real ruthenium can also go on to volatile RuO$_4$, which removes metal rather than thickening the film; that product is not among the phases of this model.

This explains how irradiation can change the direction of the chemistry. If photons or secondary electrons split water or O$_2$ and supply reactive oxygen, the thermal potentials of the parent gases no longer limit oxidation. Gas-phase atoms are a limiting case of this; oxygen released on the surface needs its own rate calculation.

A high potential does not mean a high dose. The impact rate is $p/\sqrt{2\pi mkT}$ per area. With a cell area of 0.063 nm$^2$ and every impact effective, O$_2$ at $10^{-6}$ Torr and 300 K delivers one atom per cell in 2.2 s. Atoms at $10^{-12}$ Torr have a pressure $10^6$ times lower, a speed $\sqrt2$ times higher and half the oxygen per impact. They need $2.2\times10^6\times2/\sqrt2\approx3\times10^6$ s, about five weeks.

## When equilibrium does not decide

At 300 K in $10^{-6}$ Torr O$_2$, the first trilayer lies 0.16 eV per cell below the adsorbed layer. Whether it forms depends on the barrier. For an assumed barrier $E_a=1.5$ eV and a single activated step, the waiting time is

$$t=\frac{h}{kT}\,e^{E_a/kT},$$

which is $2.5\times10^{12}$ s at 300 K and 0.3 s at 600 K. With this barrier, the cold surface stays unoxidised although oxide is favourable, while the hot surface crosses this barrier quickly. The 0.3 s is not the oxidation time. At 600 K and $10^{-6}$ Torr the gas delivers one atom per cell only in about 3 s, and the first trilayer is uphill by 0.44 eV, so it reverts $e^{0.44/0.0517}\approx4900$ times faster than it forms. If the second trilayer takes the same single-step time as the first, reaching it takes about $0.32\times4900\approx1600$ s. Temperature thus acts in opposite directions on the driving force and on the rate.

## Reading the numbers for a mirror cap

The case in view is a ruthenium cap, roughly 2 to 3 nm thick, on an extreme-ultraviolet mirror in low-pressure hydrogen. The hydrogen pressure and the bulk-oxide gain are of realistic size. The boundary cost is a chosen value, and 600 K is far above normal mirror temperature; it represents a hot treatment. A real cap is polycrystalline and may carry hydrogen, carbon or partial oxygen layers, which are absent here. Oxygen bound more strongly than in the full layer could remain on the calculated "clean" surface, but at the stated H$_2$ and H$_2$O pressures its energy gain would have to be near 3.0 eV at 300 K or 3.5 eV at 600 K. Illumination can also break the assumption of one equilibrated gas: between the thermal hydrogen–water value and the atomic-oxygen value, $\Delta\mu$ moves by $1.29+2.99=4.3$ eV.

Threshold pressures are much less certain than threshold energies:

- An error of 0.1 eV in $\Delta\mu^*$ changes $p^*$ by a factor of about 2300 at 300 K and 48 at 600 K. An error of 0.1 eV in $g_b$ counts twice for the first trilayer, which squares these factors.
- Three vibrations of 0.06 eV per oxygen atom contribute $-0.008$ eV at 300 K and $-0.058$ eV at 600 K. If all oxygen atoms share these modes and the metal contributions cancel, the 600 K threshold pressure falls by $\exp[2(0.058)/0.0517]\approx9$, from about 24 to 2.5 Torr.
- Mixing of two equally likely states per cell contributes at most $kT\ln2$, or 0.036 eV at 600 K. Acting on one phase alone, it changes $p^*$ by up to a factor of 4.

The numerical output lists the main inputs and thresholds together.

## What to do

**Name the oxygen source before quoting a potential.** Compare $\Delta\mu$ with the threshold for the phase and thickness of interest. If O$_2$, water and radicals are not equilibrated, compare rates as well.

**Use lower O$_2$ pressure mainly to reduce supply.** At 300 K the first-layer threshold is about $4\times10^{-12}$ Torr, and the bulk threshold is near $10^{-42}$ Torr. In this model, pumping cannot make bulk oxide unstable at room temperature, but it does reduce the arrival rate in proportion to pressure.

**Do not rely on a vacuum bake to remove thick oxide.** At 600 K the bulk threshold is about $2\times10^{-14}$ Torr. Thin films lose out to the adsorbed layer at higher pressures: about $2\times10^{-9}$ Torr for two trilayers ($\Delta\mu^*=-1.30$ eV) and $3\times10^{-12}$ Torr for four. Between these values and the bulk threshold such a film is only metastable, although removing its outer trilayers one at a time is still uphill. With $10^{-6}$ Torr O$_2$ present, thick oxide remains favourable, and the heat may remove the kinetic protection.

**Use hydrogen where a reduction path exists.** At the stated H$_2$ and H$_2$O pressures the driving force favours reduction at both temperatures. Its success still requires hydrogen to react with surface oxygen faster than irradiation or leaked O$_2$ replaces it.

## Values computed for the example and the checks

```
Gains: adlayer 2.2, bulk oxide 1.6 eV per O
Film boundary cost: 0.3 eV per cell
Cell area: 0.0631 nm2; trilayer 0.3 nm
O2 model: bond 0.12 nm, vibration 0.2 eV
Water formation energy: -2.5 eV per molecule
One-trilayer energy: -2.90 eV per cell
Average gain over clean metal: 1.45 eV per O
Gain of the additional O over adlayer: 0.70 eV
Two-trilayer threshold dmu: -1.30 eV
O2 pressure in example: 1e-06 Torr
At 300 K: kT = 0.02585 eV, dmu = -0.538 eV
  enthalpy part 0.045 eV per O
  entropy part T*s/2 0.583 eV per O
  dmu at 1 Torr -0.359 eV
  first-trilayer threshold 3.55e-12 Torr
  bulk-oxide threshold 2.05e-42 Torr
  first trilayer minus adlayer -0.162 eV/cell
At 600 K: kT = 0.05170 eV, dmu = -1.139 eV
  enthalpy part 0.093 eV per O
  entropy part T*s/2 1.231 eV per O
  dmu at 1 Torr -0.782 eV
  first-trilayer threshold 2.36e+01 Torr
  bulk-oxide threshold 1.79e-14 Torr
  first trilayer minus adlayer 0.439 eV/cell
First-trilayer limit: 383 K
Bulk-oxide limit: 822 K
Critical O content at 600 K: 2.95 O per cell
Thinnest film beating adlayer: 2 trilayers
  thickness 0.6 nm
Closed-box final pressure / threshold: 1.0000
H2 0.03 Torr with H2O 1e-07 Torr:
  dmu at 300 K: -2.992 eV
  log10(H2O/H2) for first trilayer: 33.0
  log10(H2O/H2) for bulk oxide: 17.9
  dmu at 600 K: -3.506 eV
  log10(H2O/H2) for first trilayer: 18.1
  log10(H2O/H2) for bulk oxide: 10.5
O atoms, 1e-12 Torr, 300 K: dmu 1.29 eV
  half bond energy used: 2.6 eV
Supply time, one O per cell, 300 K: 2.21 s
Neglected effects (mode 0.06 eV, barrier 1.5 eV):
  300 K: solid vibration -0.008 eV per O
  300 K: two-state mixing kT ln2 0.018 eV
  300 K: 0.1 eV error changes p* by 2.29e+03 times
  300 K: waiting time over barrier 2.53e+12 s
  600 K: solid vibration -0.058 eV per O
  600 K: two-state mixing kT ln2 0.036 eV
  600 K: 0.1 eV error changes p* by 47.9 times
  600 K: waiting time over barrier 3.18e-01 s
```
